Lande Subtraction for the Two-Dimensional Wannier Equation on a Momentum Grid

An exciton solver on a momentum grid needs the Coulomb attraction between every pair of grid points, and for a point paired with itself that element is infinite. Setting it to zero looks harmless, because the singularity is integrable, but the loss falls slowly with the spacing. On the 501-point radial grid described below, the two-dimensional 1s level comes out at −3.663 exciton Rydbergs instead of −4, an error of 8% of the binding energy; with the diagonal filled in by Lande subtraction the same grid gives −3.999996. The user of such a solver chooses the subtraction weight, the spacing and the momentum range, and each choice has an error that can be written down.

**The equation on the grid**

The model is a strictly two-dimensional crystal with isotropic parabolic bands, reduced mass μ, zero pair momentum and attraction 1/(εr) in atomic units. With lengths in a* = ε/μ and energies in Ry* = μ/(2ε²), measured from the gap, the relative motion obeys (−∇² − 2/r)ψ = Eψ.

One Fourier transform is needed twice, that of r^(−a) e^(imθ). The Gaussian e^(−βr²) transforms to (π/β) e^(−k²/4β). A factor x + iy becomes the operator i(∂/∂kx + i∂/∂ky), which annihilates kx + iky and turns the Gaussian into (−i/2β)(kx + iky) times itself. Write r^(−a−m) = Γ(p)⁻¹ ∫ β^(p−1) e^(−βr²) dβ with p = (a+m)/2, multiply by (x+iy)^m and transform under the integral. The substitution v = k²/4β gives ∫ β^(p−m−2) e^(−k²/4β) dβ = (k²/4)^(p−m−1) Γ(m+1−p), and collecting powers of 2 and k,

FT[r^(−a) e^(imθ)] = π (−i)^m 2^(2−a) k^(a−2) e^(imθ) Γ((m+2−a)/2) / Γ((m+a)/2).   (1)

For a = 1, m = 0 this is 2π/k, so 2/r becomes 4π/q. A product transforms to a convolution with measure d²k′/(2π)², hence

k² φ(k) − (1/π) ∫ d²k′ φ(k′)/|k − k′| = E φ(k).   (2)

Take φ = φ(k) e^(imθ) with m ≥ 0 and put τ = ln(k′/k), so that |k − k′|² = kk′(2 cosh τ − 2 cos θ). The angular integral over the full circle is 2Q(τ)/√(kk′), where

Q(τ) = ∫₀^π cos mθ dθ / √(2 cosh τ − 2 cos θ).

With t = ln k, k′dk′ = k′² dτ. Define u = kφ, normalized by ∫ u² dt = ∫ φ² k dk = 1, and w = k^(3/2) φ = √k u. Multiplying (2) by k gives

k² u(t) − (2/π) √k ∫ Q(τ) w(t+τ) dτ = E u(t).   (3)

To evaluate Q, set x = e^(−|τ|). Then 2 cosh τ − 2 cos θ = (1 − xe^(iθ))(1 − xe^(−iθ))/x. Each factor has the binomial series Σ a_j x^j e^(±ijθ), with a₀ = 1 and a_(j+1) = a_j (j+½)/(j+1), and the θ integral keeps the terms whose indices differ by m:

Q(τ) = π x^(m+½) Σ_j a_j a_(j+m) x^(2j).   (4)

The series converges for τ ≠ 0; the values used below for |τ| < 0.5 come from the equivalent complete elliptic integrals. At large |τ|, Q falls as e^(−(m+½)|τ|), which is slow for m = 0.

For the singularity, put ρ = 2 sinh(τ/2) and y = 2 sin(θ/2). Then Q = ∫₀² g(y) dy/√(ρ² + y²), where g = cos mθ/cos(θ/2) is a power series in y² with g(0) = 1. The part y > 1 is analytic in ρ². Below 1, let J_j = ∫₀¹ y^(2j) dy/√(ρ² + y²). Directly, J₀ = −ln|ρ| + ln(1 + √(1+ρ²)), and integrating the derivative of y^(2j−1)√(ρ² + y²) gives 2j J_j = √(1+ρ²) − (2j−1) ρ² J_(j−1). Each J_j is thus a multiple of ρ^(2j) ln|ρ| plus a function analytic in ρ². Since ln|ρ| − ln|τ| is even and analytic,

Q(τ) = −A(τ) ln|τ| + B(τ),  A and B even and analytic near 0,  A(0) = 1.   (5)

For m = 0 and small ρ, splitting g = 1 + (g−1) gives ln(4/|ρ|) + ∫₀² (g−1) dy/y; with y = 2 sin χ the last term is ∫₀^(π/2) tan(χ/2) dχ = ln 2, so B(0) = ln 8. Raising m by one adds ∫ [cos mθ − cos(m−1)θ]/(2 sin(θ/2)) dθ = −∫₀^π sin((m−½)θ) dθ = −2/(2m−1). The values are 2.079442, 0.079442 and −0.587225 for m = 0, 1, 2.

**The exact series**

The Fock projection supplies both the reference spectrum and a subtraction constant. For any κ > 0 map k to the unit vector n = (2κk, k² − κ²)/(k² + κ²). Expanding 2 − 2n·n′ over the common denominator, the numerator is 2[2κ²(k² + k′²) − 4κ² k·k′], so

|n − n′| = 2κ |k − k′| / √((k² + κ²)(k′² + κ²)).

For neighbouring points lengths scale by 2κ/(k² + κ²) in all directions, so dΩ = 4κ² d²k/(k² + κ²)². The generating function 1/|n − n′| = Σ P_l(n·n′) and the addition theorem make each spherical harmonic Y_lm an eigenfunction of the kernel 1/|n − n′| with eigenvalue 4π/(2l+1). Insert φ = (k² + κ²)^(−3/2) Y_lm in the integral of (2). The powers of k′² + κ² cancel (2 − 3/2 − 1/2 = 0), the constants give (1/π)(2κ/4κ²), and

(1/π) ∫ d²k′ φ′/|k − k′| = η (k² + κ²) φ,  η = 2/(κ(2l+1)).   (6)

Equation (2) at E = −κ² requires η = 1, and because the Y_lm are complete no other κ admits a bound state. With n = l + 1,

E_n = −1/(n − ½)²,  κ = 1/(n − ½),  |m| ≤ n − 1.

Writing k = κe^s gives k² + κ² = 2κk cosh s and n_z = tanh s, so w ∝ sech^(3/2)s · P_l^m(tanh s).

For an allowed transition with a momentum-independent dipole element, the line strength is proportional to |∫ φ d²k|², that is to |ψ(0)|². For an s state ψ(0) = (2π)^(−1/2) ∫ φ k dk = (2π)^(−1/2) ∫ √k w dt. With z = tanh s, ds = dz/(1 − z²) and e^s = √((1+z)/(1−z)), the unnormalized integral is √κ ∫ P_l(z)(1−z)^(−1/2) dz = √κ · 2√2/(2l+1); this is the sphere eigenvalue at the pole, where the chord is √(2 − 2z) and dΩ = 2π dz. The norm is ∫ w²/k ds = κ⁻¹ ∫ sech²s P_l² ds = 2/(κ(2l+1)), because only the even part cosh s of e^(−s) survives. Hence |ψ(0)|² = 2κ²/(π(2l+1)) = κ³/π.

**The subtraction weight**

Choose an even smooth function γ(τ) with γ(0) = 1 and known I = ∫ Qγ dτ over the whole line. Then

∫ Q w(t+τ) dτ = ∫ Q [w(t+τ) − γ(τ) w(t)] dτ + I w(t).

The bracket vanishes at τ = 0 at least linearly, so the integrand tends to zero there and the singular node contributes nothing. For nodes t_j with weights h_j and the vector x_j = √h_j u_j, multiplying (3) by √h_i gives the symmetric matrix

H_ij = −(2/π) √(k_i k_j h_i h_j) Q(t_i − t_j),  i ≠ j,

H_ii = k_i² − (2/π) k_i D_i,  D_i = I − Σ_(j≠i) h_j Q(t_j − t_i) γ(t_j − t_i).   (7)

The weight enters the diagonal alone: D_i is the attraction that the quadrature misses around node i.

The simplest weight is γ = 1. Constant w means φ ∝ k^(−3/2) e^(imθ), which by (1) is the transform of r^(−1/2) e^(imθ). The potential turns this into 2r^(−3/2) e^(imθ). The ratio of the transforms at a = 3/2 and a = 1/2, times 2, is k[Γ(m/2+¼)/Γ(m/2+¾)]², and by (3) it equals (2/π) k I, so

I = (π/2) [Γ(m/2 + ¼)/Γ(m/2 + ¾)]²,  13.7504 for m = 0.

A decaying weight comes from (6) with l = m, where P_m^m ∝ sech^m s and w = sech^(m+3/2) s. Evaluate (6) at k = κ, where s = 0 and w(t+τ) = sech^(m+3/2) τ. In the form of (3) it reads (2/π) k I = η · 2k² with η = 2/(k(2m+1)), so

γ = sech^(m+3/2) τ,  I = 2π/(2m+1),  γ″(0) = −(m + 3/2).

Here κ follows the node, so no bound state is built into the matrix.

**The spacing**

Consider first the uniform grid t_j = jh with the sum in D taken over all integers j, so that D is one number. Poisson summation says that hΣF(jh) − ∫F dτ is the sum of the Fourier transform of F at ω = 2πν/h, ν ≠ 0. For F analytic in a strip about the real axis these terms are exponentially small in 1/h. For F = f(τ) ln|τ| with f analytic and f(0) = 0 they are fixed by the Taylor terms of f at the origin. The transform of the principal value of 1/τ is −iπ sgn ω, and division by iω gives −π/|ω| for ln|τ|. Odd powers of τ give transforms odd in ω, which cancel between ±ν. The factor τ² acts as −d²/dω² and gives 2π/|ω|³. With Σ ν⁻³ = ζ(3),

hΣ f ln|τ| − ∫ f ln|τ| dτ = (f″(0)/2) · 2 · 2π ζ(3) (h/2π)³ + O(h⁵) = ζ(3) h³ f″(0)/(4π²) + O(h⁵).   (8)

If f(0) ≠ 0 and the node at zero is omitted, Stirling's formula gives the leading term: hΣ_(j=1..N) ln(jh) − (h/2) ln(Nh) − ∫₀^(Nh) ln τ dτ → (h/2) ln(2π/h). Applied on both sides to −A γ ln|τ|, together with the omitted value hB(0), this yields

D = h [ln(2π/h) + B(0)] + O(h³).

Dropping the diagonal adds (2/π) k D to H, a first-order shift (2/π)⟨k⟩D that falls as h ln(1/h). For the lowest state of given m the first-order value is an upper bound, since it is the energy of the unperturbed state used as a trial function.

With the subtraction, f = −A b and b = w(t+τ) − γ(τ) w(t). Because b(0) = 0 and A′(0) = 0, f″(0) = −(w″ − γ″(0) w). The discrete attraction integral is therefore off by −ζ(3) h³ (w″ − γ″w)/(4π²). Multiplying by −(2/π)√k u = −(2/π) w, integrating over t and integrating w w″ by parts gives the first-order energy error

δE = c₃ h³ + O(h⁵),  c₃ = −(ζ(3)/2π³) ∫ [w′² + γ″(0) w²] dt.   (9)

The second-order term of perturbation theory is O(h⁶). For γ = 1, c₃ is negative for every state. For the sech weight the two terms compete and either sign occurs, so the eigenvalues are not upper bounds.

For 1s, κ = 2 and w² = sech³s, normalized because ½∫ sech²s ds = 1. The recursion ∫sech^(p+2) = (p/(p+1)) ∫sech^p, starting from ∫sech = π, gives π/2 and 3π/8 for the powers 3 and 5. Thus ⟨k⟩ = ∫ w² = π/2, and w′ = −(3/2) tanh s · w gives ∫ w′² = (9/4)(π/2 − 3π/8) = 9π/32. Then

γ = 1:  c₃ = −9ζ(3)/(64π²) = −0.01713,

sech:  9π/32 − 3π/4 = −15π/32,  c₃ = +15ζ(3)/(64π²) = +0.02855.

Two spacings remove the h³ term: E ≈ (8E(h/2) − E(h))/7.

For uneven nodes, let t be a smooth function of the node index j and assume that the weights equal h = dt/dj. The rule is then uniform in j with unit step, ln|τ| differs from ln|j − i| by a smooth function, and (8) needs d²(hb)/dj² at b = 0. With db/dj = hw′, d²b/dj² = h²(w″ − γ″w) + hh′·w′ and dh/dj = hh′, this is 3h²h′w′ + h³(w″ − γ″w) = (h³w′)′ − γ″h³w. The integration by parts then leaves h(t)³ inside the integral:

δE = −(ζ(3)/2π³) ∫ h³ [w′² + γ″(0) w²] dt.   (10)

**The range, and where the subtraction is summed**

Cutting the grid removes a piece u_Q of the exact state and leaves u_P. From (H − E)(u_P + u_Q) = 0 and the symmetry of H, ⟨u_P|H − E|u_P⟩ = ⟨u_Q|H − E|u_Q⟩. To leading order in the cut, the potential inside the removed region and the relaxation of u_P are dropped, and δE ≈ ∫ (k² − E) u_Q² dt. For 1s, u² = 64k²/(k² + 4)³. Above K the integrand is 64/k² and below k₀ it is 4k², so

δE ≈ 32/K² + 2k₀².   (11)

Each node stands for a cell of width h, so K and k₀ lie half a step beyond the end nodes.

The constant I covers the whole line. If the sum in D_i runs over the grid points alone, the tails of Qγ outside the grid are left in D_i and act as an extra attraction. For m = 0 and γ = 1, (4) gives Q ≈ πe^(−|τ|/2), a tail beyond distance L holds 2πe^(−L/2), and the diagonal is shifted by

−4 [√(k₀ k) + k^(3/2)/√K].   (12)

This falls as the square root of the cut-offs. For the sech weight Qγ ≈ 2^(3/2) π e^(−2|τ|), the tail is √2 π e^(−2L), and the shift is −2√2 (k³/K² + k₀²/k), of the same order in K and k₀ as (11) and of opposite sign.

**Rounding**

The largest eigenvalue of H is about K², and the error guaranteed by a standard symmetric solver is the machine precision times that, a bound of order 10⁻⁵ Ry* for K = 4.4×10⁵ in double precision. Scaling removes the large number. With S = (k² + σ)^(−1/2), x = Sy and λ = 1/(E + σ), the equation Hx = Ex becomes

S² y = λ S(H + σ)S y.

The metric S(H + σ)S is 1 minus the scaled attraction, whose eigenvalues are η of (6) at κ = √σ. For σ = 9 and m = 0 the metric has eigenvalues 1 − 2/(3(2l+1)), from 1/3 up to 1; the h = 0.1 matrix gives 0.33334 to 1.00000. The bound states are the largest λ, and σ must exceed the deepest binding energy for the metric to be positive.

**Worked example**

Take the round model values μ = 0.1 electron masses, ε = 5 and a gap of 2 eV, so that Ry* = 0.05442 eV and a* = 26.46 Å. The grid runs from t = −12 to 13, that is k from 6.1×10⁻⁶ to 4.4×10⁵ in 1/a*, with 126, 251 and 501 points for h = 0.2, 0.1 and 0.05. The weight is sech, D is summed over the whole lattice (to |τ| = 90), and the scaled problem with σ = 9 is diagonalized.

For m = 0 and h = 0.1, Q(h) = 4.379498 and the lattice sum gives D = 0.6219408, against the leading form 0.1 × (ln 62.832 + 2.079442) = 0.6219904. At k = 1 the diagonal element is 1 − (2/π)(0.62194) = 0.6041, and its upper neighbour is −(2/π)(0.1)(e^0.05)(4.3795) = −0.2931.

The table gives E at h = 0.05 in Ry*, the observed (E − E_n)/h³, and c₃ from (9), evaluated by fine trapezoidal quadrature over the Fock functions.

| state | E(0.05) | exact | observed | c₃ |
|---|---|---|---|---|
| 1s | −3.99999643 | −4 | 0.02856 | 0.02855 |
| 2s | −0.44444504 | −4/9 | −0.00476 | −0.00476 |
| 2p | −0.44444236 | −4/9 | 0.01666 | 0.01665 |
| 3s | −0.16000195 | −0.16 | −0.01562 | −0.01561 |
| 3p | −0.16000078 | −0.16 | −0.00624 | −0.00624 |
| 3d | −0.15999824 | −0.16 | 0.01405 | 0.01405 |

The 1s error predicted is 0.02855 × 0.05³ = 3.57×10⁻⁶ Ry*, as found. With E(0.1) = −3.99997139, the extrapolation is (−31.99997144 + 3.99997139)/7 = −4.00000001, and for all six states it lies within 10⁻⁸ Ry* of the exact value. The three nodeless states lie too high and the three with nodes too low, so the grid splits 2s from 2p by 2.7×10⁻⁶ Ry* although the model makes them degenerate. Relative to its own binding energy the error at h = 0.05 is 9×10⁻⁷ for 1s and 1.2×10⁻⁵ for 3s.

The other settings, all for 1s, give the following.

Diagonal dropped, h = 0.05: since (2/π)⟨k⟩ = 1, the first-order shift is D = 0.34565 Ry*. The computed shift is 0.33672 Ry*, or 0.018 eV, below the first-order bound.

γ = 1 summed over the whole lattice, h = 0.05: the observed coefficient is −0.01713, as in (9).

γ = 1 summed on the grid points alone: the level moves by a further −0.02558 Ry*, while (12) averaged over the 1s state by quadrature gives −0.02553 Ry*. The same restriction with the sech weight moves the level by −4×10⁻¹⁰ Ry*.

Range, h = 0.1: ending the grid at t = 6 gives K = 424.1 and a shift of 1.769×10⁻⁴ Ry* against 32/K² = 1.779×10⁻⁴. Starting it at t = −4.6 gives k₀ = 0.00956 and 1.818×10⁻⁴ Ry* against 2k₀² = 1.829×10⁻⁴. Both computed shifts are 0.6% below the leading-order formula.

Gauss–Legendre nodes on −1 < ξ < 1 mapped by k = 2 tan(π(1+ξ)/4), with h_j the Gauss weight times dt/dξ and D_i summed on the grid: the error is 3.219×10⁻⁶ Ry* for 100 nodes and 4.056×10⁻⁷ Ry* for 200. Equation (10), summed over the same nodes, gives 3.221×10⁻⁶ and 4.057×10⁻⁷. The assumption that the weights act as dt/dj was not derived for Gauss nodes; this agreement is the evidence for it.

In physical units the binding energies are 4 × 0.05442 = 0.218 eV, 0.0242 eV and 0.0087 eV for n = 1, 2, 3, which puts the s lines at 1.782, 1.976 and 1.991 eV. The eigenvectors at h = 0.05 give |ψ(0)|² = (Σ √h k_j x_j)²/2π = 2.54645, 0.094313 and 0.020371 per a*², against κ³/π = 2.54648, 0.094314 and 0.020372. The 1s value is 3.64×10⁻³ Å⁻², and the strengths stand as 1 : 0.0370 : 0.0080.

**Choosing the settings**

Fill the diagonal. Without it the error falls as h ln(1/h), with it as h³.

On a uniform logarithmic grid either weight works if D is summed over the whole lattice, and for 1s γ = 1 has the smaller coefficient, for 2s and 3s the sech weight. If the sum is confined to the grid points, use the sech weight for s states, because (12) decays as the square root of the cut-offs.

The spacing and the two cut-offs each take a share of the total error allowed. If δ is the share of the spacing, take h ≈ (δ/|c₃|)^(1/3). If δ is an absolute energy, use the largest |c₃| among the states wanted (1s in the table); if the target is a fraction of each binding energy, set δ to that fraction times |E_n| and use the state with the largest |c₃/E_n| (3s in the table). Before extrapolating, confirm with three spacings, each half the one before, that successive changes in the level are in the ratio 8. At a single spacing, a splitting between levels of different m is meaningful only if it exceeds the difference of their c₃h³; extrapolation removes that term, so smaller splittings can then be resolved.

Fix the range for 1s by K > √(32/δ) and k₀ < √(δ/2), where δ is now the share of each cut-off; excited s states need a smaller k₀. Keep K and k₀ themselves fixed while changing h, with the end nodes half a step inside them, since extrapolation in h does not remove (11). The number of points is ln(K/k₀)/h, so a wider range costs logarithmically, and the scaled eigenproblem keeps the rounding bound free of K².

The constants I, B(0) and the kernel Q belong to the bare 1/r attraction; a screened interaction has a different kernel. An attraction proportional to 1/(q(1 + r₀q)) can be split into the bare 1/q, for which I serves unchanged, and a part finite at q = 0 that is summed with its diagonal included. The levels still converge as h³, but the second part has a cusp at q = 0 that changes the coefficient from that of (9). Equation (9) requires w to be smooth on the scale h, and it was derived for normalizable bound states, not for the continuum. The reduction to one radial equation uses rotational symmetry: with anisotropic masses k² is replaced by a direction-dependent energy, different m couple, and the series Ry*/(n − ½)² no longer serves as the reference.
